# The Local Virial Theorem and the Cremer-Kraka Energy-Density Criterion: a numerical check

```python
"""
Result under test (Hartree atomic units):
    (1/4) Laplacian(rho) = 2 G + V      and      H = G + V = -K
rho : electron density
G   : kinetic energy density (1/2) sum n |grad phi|^2  (never negative)
K   : kinetic energy density -(1/2) sum n phi Laplacian(phi), real orbitals
V   : trace of the stress tensor s_ij = (1/2) sum n (phi phi_ij - phi_i phi_j)
H   : energy density; its sign at a bond critical point (BCP) is the
      Cremer-Kraka criterion (H < 0 shared, H > 0 closed-shell).
For correlated states the orbital sums become integrals over other electrons.
Systems: two electrons in a harmonic trap (exact), H2+ (spectral solution),
and N2, CO, NaCl (restricted Hartree-Fock).
"""
import numpy as np
import sympy as sp
from numpy.polynomial import laguerre as lag, legendre as leg
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, dft


def first_derivative(f, x, h):
    return (f(x - 2*h) - 8*f(x - h) + 8*f(x + h) - f(x + 2*h)) / (12*h)


def second_derivative(f, x, h):
    return (-f(x - 2*h) + 16*f(x - h) - 30*f(x)
            + 16*f(x + h) - f(x + 2*h)) / (12*h**2)


# ---------------------------------------------------------------------------
# Freedom of the stress tensor: an added tensor that exerts no force
# ---------------------------------------------------------------------------
xyz = sp.symbols("x y z")
dens = sp.Function("rho")(*xyz)
lap_sym = sum(sp.diff(dens, q, 2) for q in xyz)
extra = [[(sp.diff(dens, p, q) - (lap_sym if p == q else 0)) / 8
          for q in xyz] for p in xyz]
for j in range(3):
    divergence = sum(sp.diff(extra[i][j], xyz[i]) for i in range(3))
    assert sp.simplify(sp.expand(divergence.doit())) == 0
trace_extra = sum(extra[i][i] for i in range(3))
assert sp.simplify(sp.expand(trace_extra + lap_sym / 4)) == 0

# ---------------------------------------------------------------------------
# Two electrons in the trap v = r^2/8, exact ground state
# psi = (1 + s/2) exp(-(r1^2 + r2^2)/4), s = distance between the electrons
# ---------------------------------------------------------------------------
node, weight = leg.leggauss(100)
s_grid, s_weight = 8*(node + 1), 8*weight
cos_grid, cos_weight = leg.leggauss(48)
S, C = np.meshgrid(s_grid, cos_grid, indexing="ij")
W = 2*np.pi * S**2 * np.outer(s_weight, cos_weight)


def trap_fields(r):
    """Unnormalized rho, G, s_rr, s_tt, repulsion force density, repulsion.

    Electron 1 sits at (0,0,r); electron 2 is integrated around it.
    """
    gauss2 = W * np.exp(-(r**2 + r**2 + S**2 + 2*r*S*C) / 2)
    pref = 1 + S/2
    unit_z, unit_x2 = -C, (1 - C**2)/2      # unit vector from 2 to 1
    d_z = unit_z/2 - pref*r/2
    d_x2 = unit_x2/4
    d_zz = (1 - unit_z**2)/(2*S) - unit_z*r/2 + pref*(r**2/4 - 0.5)
    d_xx = (1 - unit_x2)/(2*S) - pref/2
    return np.array([
        2*np.sum(gauss2*pref**2),
        np.sum(gauss2*(d_z**2 + 2*d_x2)),
        np.sum(gauss2*(pref*d_zz - d_z**2)),
        np.sum(gauss2*(pref*d_xx - d_x2)),
        2*np.sum(gauss2*pref**2*unit_z/S**2),
        np.sum(gauss2*pref**2/S)])


node, weight = leg.leggauss(48)
r_grid = 4.5*(node + 1)
shell = 4.5*weight * 4*np.pi*r_grid**2
table = np.array([trap_fields(r) for r in r_grid])
norm = 2 / np.sum(shell*table[:, 0])
table *= norm
trap_T = np.sum(shell*table[:, 1])
trap_ext = np.sum(shell*table[:, 0]*r_grid**2/8)
trap_ee = np.sum(shell*table[:, 5])
trap_V = np.sum(shell*(table[:, 2] + 2*table[:, 3]))
assert abs(trap_T + trap_ext + trap_ee - 2) < 1e-6
assert abs(trap_V + 2*trap_T) < 1e-6
assert abs(trap_V - (trap_ee - 2*trap_ext)) < 1e-6
assert abs(trap_V - (trap_ee + trap_ext)) > 0.1   # not the potential energy

for r in (0.7, 2.5, 1.5):
    rho, G, s_rr, s_tt, f_rep, _ = norm*trap_fields(r)
    slope = norm*first_derivative(trap_fields, r, 0.02)
    curve = norm*second_derivative(trap_fields, r, 0.02)
    trap_lap = curve[0] + 2*slope[0]/r
    force = f_rep - rho*r/4
    div_stress = slope[2] + 2*(s_rr - s_tt)/r
    assert abs(div_stress + force) < 1e-6
    surface_term = 3*s_rr + r*slope[2]
    V_force = r*force + surface_term
    assert abs(V_force - (s_rr + 2*s_tt)) < 1e-6
    assert abs(trap_lap/4 - (2*G + V_force)) < 1e-6

print("TRAP: two electrons, v = r^2/8, exact state")
print(f"T = {trap_T:.6f}, external energy = {trap_ext:.6f} Eh")
print(f"repulsion energy = {trap_ee:.6f} Eh")
print(f"integral of V = {trap_V:.6f} Eh")
print(f"at r = {r:.1f} bohr: rho = {rho:.6f} bohr^-3")
print(f"  force density F_r = {force:.6f} Eh/bohr^4")
print(f"  div of stress = {div_stress:.6f} Eh/bohr^4")
print(f"  r.F = {r*force:.6f}, surface term = {surface_term:.6f} Eh/bohr^3")
print(f"  G = {G:.6f}, V = {V_force:.6f} Eh/bohr^3")
print(f"  2G+V = {2*G + V_force:.6f} Eh/bohr^3")
print(f"  Laplacian/4 = {trap_lap/4:.6f} bohr^-5")


# ---------------------------------------------------------------------------
# H2+ in prolate spheroidal coordinates xi, eta (gerade sigma states)
# ---------------------------------------------------------------------------
def h2plus(R, n_xi=14, n_eta=9):
    """Energies, kinetic energy of the ground state, and for the two lowest
    states the orbital value and orbital Laplacian at the bond midpoint."""
    a = 0.6*R + 0.3
    t, w = lag.laggauss(40)
    xi, w = 1 + t/(2*a), w/(2*a)
    unit = np.eye(n_xi)
    f = lag.lagvander(t, n_xi - 1)
    df = 2*a*np.array([lag.lagval(t, lag.lagder(u)) for u in unit]).T - a*f
    eta, v = leg.leggauss(40)
    even = np.eye(2*n_eta - 1)[::2]
    p = np.array([leg.legval(eta, u) for u in even]).T
    dp = np.array([leg.legval(eta, leg.legder(u)) for u in even]).T

    def gram(b, q):
        return b.T @ (q[:, None]*b)

    p0 = gram(p, v)
    kinetic = np.pi*R/2*(np.kron(gram(df, w*(xi**2 - 1)), p0)
                         + np.kron(gram(f, w), gram(dp, v*(1 - eta**2))))
    attraction = -np.pi*R**2*np.kron(gram(f, w*xi), p0)
    overlap = np.pi*R**3/4*(np.kron(gram(f, w*xi**2), p0)
                            - np.kron(gram(f, w), gram(p, v*eta**2)))
    energy, vec = eigh(kinetic + attraction, overlap)
    f_mid = np.ones(n_xi)
    df_mid = np.array([2*a*lag.lagval(0.0, lag.lagder(u)) - a for u in unit])
    p_mid = np.array([leg.legval(0.0, u) for u in even])
    ddp_mid = np.array([leg.legval(0.0, leg.legder(u, 2)) for u in even])
    phi = np.kron(f_mid, p_mid) @ vec[:, :2]
    lap = 4/R**2*(2*np.kron(df_mid, p_mid)
                  + np.kron(f_mid, ddp_mid)) @ vec[:, :2]
    return energy[:2], vec[:, 0] @ kinetic @ vec[:, 0], phi, lap


def total_energy(R):
    return h2plus(R)[0][0] + 1/R


def midpoint_H(R):
    _, _, phi, lap = h2plus(R)
    return 0.5*phi[0]*lap[0]


R_test = 3.0
e_test, T_test, _, _ = h2plus(R_test)
V_tot = e_test[0] - T_test + 1/R_test
R_slope = R_test*first_derivative(total_energy, R_test, 0.01)
assert abs(-2*T_test - (V_tot + R_slope)) < 1e-6
assert abs(R_slope) > 0.01

R_eq = minimize_scalar(total_energy, bounds=(1.5, 3.0), method="bounded",
                       options={"xatol": 1e-6}).x
T_eq = h2plus(R_eq)[1]
assert abs(total_energy(R_eq) + T_eq) < 1e-5

R_zero = brentq(midpoint_H, 4.0, 8.0, xtol=1e-9)
e_zero = h2plus(R_zero)[0][0]
assert abs(e_zero + 4/R_zero) < 1e-5
binding = -0.5 - total_energy(R_zero)
assert binding > 0

print("H2+: ground state")
print(f"R = {R_test:.1f} bohr: -2T = {-2*T_test:.6f} Eh")
print(f"  V_tot = {V_tot:.6f}, R dE/dR = {R_slope:.6f} Eh")
print(f"equilibrium R = {R_eq:.4f} bohr")
print(f"  E = {total_energy(R_eq):.6f}, T = {T_eq:.6f} Eh")
for R in (R_eq, 4.0, 8.0):
    eps, _, phi, lap = h2plus(R)
    H_mid = 0.5*phi[0]*lap[0]
    assert abs(H_mid - (-4/R - eps[0])*phi[0]**2) < 1e-6
    print(f"R = {R:.4f} bohr: v_mid = {-4/R:.6f}, eps = {eps[0]:.6f} Eh")
    print(f"  rho = {phi[0]**2:.6f} bohr^-3, H = V = {H_mid:.6f} Eh/bohr^3")
assert H_mid > 0                       # V itself is positive at R = 8
print(f"H changes sign at R = {R_zero:.4f} bohr")
print(f"  binding energy left there = {binding:.6f} Eh")

# two doubly occupied orbitals in one common potential
eps, _, phi, lap = h2plus(2.0)
H_two = np.sum(2*0.5*phi*lap)
assert abs(H_two - np.sum(2*(-2.0 - eps)*phi**2)) < 1e-5


# ---------------------------------------------------------------------------
# Molecules: restricted Hartree-Fock, 6-31G*, spherical d functions
# ---------------------------------------------------------------------------
def hartree_fock(pair, R):
    mol = gto.M(atom=[[pair[0], (0, 0, 0)], [pair[1], (0, 0, R)]],
                unit="Bohr", basis="6-31g*", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mf


def orbitals(mf, points, deriv):
    ao = dft.numint.eval_ao(mf.mol, np.atleast_2d(points), deriv=deriv)
    return ao @ mf.mo_coeff[:, mf.mo_occ > 0]


def density(mf, points):
    return 2*np.sum(orbitals(mf, points, 0)**2, axis=-1)


def energy_fields(mf, points):
    """G and V from orbital derivatives (each orbital doubly occupied)."""
    o = orbitals(mf, points, 2)
    grad2 = np.sum(o[1:4]**2, axis=(0, 2))
    phi_lap = np.sum(o[0]*(o[4] + o[7] + o[9]), axis=-1)
    return grad2, phi_lap - grad2


def axis_slope(z, mf):
    o = orbitals(mf, [0.0, 0.0, z], 1)
    return 4*np.sum(o[0]*o[3])


bohr_A = const.value("Bohr radius")*1e10
hartree_eV = const.value("Hartree energy in eV")
cases = [("N2", ("N", "N"), (1.8, 2.4)), ("CO", ("C", "O"), (1.9, 2.5)),
         ("NaCl", ("Na", "Cl"), (4.0, 5.2))]
classes = {}
print("MOLECULES: RHF/6-31G*, values at the BCP")
for name, pair, bracket in cases:
    R = minimize_scalar(lambda x: hartree_fock(pair, x).e_tot,
                        bounds=bracket, method="bounded",
                        options={"xatol": 1e-3}).x
    assert bracket[0] + 0.02 < R < bracket[1] - 0.02
    mf = hartree_fock(pair, R)
    z_line = np.linspace(0.3, R - 0.3, 200)
    line = np.column_stack([0*z_line, 0*z_line, z_line])
    k = int(np.argmin(density(mf, line)))
    assert 0 < k < 199
    z_bcp = brentq(axis_slope, z_line[k-1], z_line[k+1], args=(mf,))
    bcp = np.array([0.0, 0.0, z_bcp])
    curv = [second_derivative(lambda q: density(mf, bcp + q*e)[0], 0.0, 0.01)
            for e in np.eye(3)]
    assert curv[0] < 0 and curv[1] < 0 and curv[2] > 0
    lap = sum(curv)
    G, V = (x[0] for x in energy_fields(mf, bcp))
    H = G + V
    assert abs(lap/4 - (2*G + V)) < 1e-5
    assert (-V/G > 2) == (lap < 0)
    classes[name] = ("shared" if lap < 0 else
                     "mixed" if H < 0 else "closed-shell")
    print(f"{name}: R = {R:.3f} bohr, BCP at {z_bcp:.3f} bohr from {pair[0]}")
    print(f"  rho = {density(mf, bcp)[0]:.5f} bohr^-3")
    print(f"  Laplacian = {lap:.5f} bohr^-5")
    print(f"  G = {G:.5f}, V = {V:.5f} Eh/bohr^3")
    print(f"  H = {H:.5f} Eh/bohr^3 = {H*hartree_eV/bohr_A**3:.3f} eV/A^3")
    print(f"  -V/G = {-V/G:.4f} (no unit), class: {classes[name]}")
    if name == "N2":
        grid = dft.gen_grid.Grids(mf.mol)
        grid.level = 4
        grid.build()
        G_all, V_all = energy_fields(mf, grid.coords)
        H_int = np.sum(grid.weights*(G_all + V_all))
        T_mol = np.sum(mf.make_rdm1()*mf.mol.intor("int1e_kin"))
        # numerical integration over steep core orbitals limits the accuracy
        assert abs(H_int + T_mol) < 1e-2
        # finite basis: the virial ratio is only approximately 2
        assert abs(mf.e_tot + T_mol) < 0.01*T_mol
        print(f"  integral of H = {H_int:.3f}, -T = {-T_mol:.3f} Eh")
        print(f"  total energy = {mf.e_tot:.3f} Eh")

assert classes == {"N2": "shared", "CO": "mixed", "NaCl": "closed-shell"}
print("done: every assertion held")
```

Printed output:

```
TRAP: two electrons, v = r^2/8, exact state
T = 0.664418, external energy = 0.888139 Eh
repulsion energy = 0.447443 Eh
integral of V = -1.328835 Eh
at r = 1.5 bohr: rho = 0.038557 bohr^-3
  force density F_r = -0.008320 Eh/bohr^4
  div of stress = 0.008320 Eh/bohr^4
  r.F = -0.012481, surface term = -0.012851 Eh/bohr^3
  G = 0.007364, V = -0.025331 Eh/bohr^3
  2G+V = -0.010603 Eh/bohr^3
  Laplacian/4 = -0.010603 bohr^-5
H2+: ground state
R = 3.0 bohr: -2T = -0.949770 Eh
  V_tot = -1.052448, R dE/dR = 0.102678 Eh
equilibrium R = 1.9972 bohr
  E = -0.602635, T = 0.602635 Eh
R = 1.9972 bohr: v_mid = -2.002811, eps = -1.103337 Eh
  rho = 0.099322 bohr^-3, H = V = -0.089338 Eh/bohr^3
R = 4.0000 bohr: v_mid = -1.000000, eps = -0.796085 Eh
  rho = 0.016083 bohr^-3, H = V = -0.003280 Eh/bohr^3
R = 8.0000 bohr: v_mid = -0.500000, eps = -0.627570 Eh
  rho = 0.000378 bohr^-3, H = V = 0.000048 Eh/bohr^3
H changes sign at R = 5.8429 bohr
  binding energy left there = 0.013440 Eh
MOLECULES: RHF/6-31G*, values at the BCP
N2: R = 2.037 bohr, BCP at 1.019 bohr from N
  rho = 0.71200 bohr^-3
  Laplacian = -2.76130 bohr^-5
  G = 0.61014, V = -1.91061 Eh/bohr^3
  H = -1.30047 Eh/bohr^3 = -238.807 eV/A^3
  -V/G = 3.1314 (no unit), class: shared
  integral of H = -108.701, -T = -108.701 Eh
  total energy = -108.943 Eh
CO: R = 2.104 bohr, BCP at 0.695 bohr from C
  rho = 0.49958 bohr^-3
  Laplacian = 1.73558 bohr^-5
  G = 1.25165, V = -2.06939 Eh/bohr^3
  H = -0.81775 Eh/bohr^3 = -150.164 eV/A^3
  -V/G = 1.6533 (no unit), class: mixed
NaCl: R = 4.530 bohr, BCP at 1.868 bohr from Na
  rho = 0.03058 bohr^-3
  Laplacian = 0.19126 bohr^-5
  G = 0.04112, V = -0.03442 Eh/bohr^3
  H = 0.00670 Eh/bohr^3 = 1.230 eV/A^3
  -V/G = 0.8372 (no unit), class: closed-shell
done: every assertion held
```
